\section*{Z-vector elimination for interstate couplings in SA-MCSCF and MRCI}

The derivative coupling between two multireference configuration-interaction (MRCI) states,
\begin{equation}
d^x_{IJ}=\Bigl\langle\Psi_I\Big|\frac{\partial\Psi_J}{\partial x}\Bigr\rangle ,
\label{eq:def}
\end{equation}
contains the derivative of the orbitals with respect to the nuclear coordinate $x$. For orbitals from a state-averaged multiconfiguration self-consistent-field (SA-MCSCF) calculation, this derivative obeys a linear system with a different right-hand side for each of the $3N$ coordinates of the $N$ nuclei. One linear solve per state pair replaces these $3N$ solves.

\subsection*{Conventions}

All functions and matrices are real. A superscript $x$ denotes $\partial/\partial x$ at the geometry $R_0$ where the coupling is wanted. The basis functions form a row $\chi(R)$, and $C_0$ holds the coefficients of the orthonormal SA-MCSCF orbitals at $R_0$. The overlap matrix $S(R)$, the one-electron integrals $h_{pq}(R)$ and the two-electron integrals $(pq|rs)(R)$, in charge-cloud notation, refer to the functions $\tilde\varphi=\chi(R)C_0$ with frozen coefficients. Thus $S(R_0)=1$. Define
\begin{equation}
\sigma^x_{pq}=\langle\tilde\varphi_p|\tilde\varphi_q^{\,x}\rangle,\qquad
S^x=\sigma^x+(\sigma^x)^T,\qquad
\omega^x=\tfrac12\bigl[\sigma^x-(\sigma^x)^T\bigr].
\label{eq:sigma}
\end{equation}
Orthonormal orbitals near $R_0$ are written, with an antisymmetric matrix $K$, as
\begin{equation}
\varphi=\chi(R)\,C_0\,S(R)^{-1/2}e^{K}.
\label{eq:orb}
\end{equation}

Kets such as $|I\rangle$ are vectors of determinant coefficients. They lie in an occupation-number space that does not depend on geometry, and a ket together with a set of orbitals gives a wave function such as $\Psi_I$. On this space act the spin-summed excitation operators $E_{pq}$ and $e_{pqrs}=E_{pq}E_{rs}-\delta_{qr}E_{ps}$, and the spin-free Hamiltonian
\begin{equation}
\hat H(R)=\sum_{pq}\bar h_{pq}E_{pq}+\tfrac12\sum_{pqrs}\overline{(pq|rs)}\,e_{pqrs}.
\label{eq:ham}
\end{equation}
The bars mark integrals over the orbitals \eqref{eq:orb} with $K=0$. Nuclear repulsion is left out, since a multiple of the unit operator changes neither eigenvectors nor energy differences. Operators and integrals without an argument are taken at $R_0$.

For a symmetric operator $D$, define densities and a generalised Fock matrix by
\begin{equation}
\begin{aligned}
\gamma^D_{pq}&=\operatorname{tr}(DE_{pq}),\qquad
\Gamma^D_{pqrs}=\tfrac12\operatorname{tr}\bigl[D(e_{pqrs}+e_{qprs})\bigr],\\
F^D_{pq}&=\sum_r h_{pr}\gamma^D_{qr}+\sum_{rst}(pr|st)\,\Gamma^D_{qrst}.
\end{aligned}
\label{eq:fock}
\end{equation}
Because $E_{pq}^T=E_{qp}$, $e_{pqrs}^T=e_{qpsr}$ and $e_{pqrs}=e_{rspq}$, these densities have the permutation symmetry of the corresponding integrals.

\subsection*{Premises}

\textbf{P1.} The basis functions are linearly independent, and they and their integrals are smooth in $R$.

\textbf{P2.} The orbitals fall into three classes: inactive, active and virtual. The reference space is the complete active space of a given spin. Its eigenstates $|n\rangle$ at $R_0$ carry fixed weights $w_n\ge0$ of sum one, and $\rho=\sum_n w_n|n\rangle\langle n|$. The parameters $k_a$ belong to the antisymmetric generators
\begin{equation}
T_{(pq)}=E_{pq}-E_{qp},\qquad T_{[mn]}=|m\rangle\langle n|-|n\rangle\langle m|.
\label{eq:gen}
\end{equation}
There is one orbital parameter $k_{(pq)}=K_{pq}=-K_{qp}$ for each pair $p>q$ from different classes, and one configuration parameter $k_{[mn]}$ for each pair $m>n$ with $w_m\ne w_n$. With $\hat K=\sum k_{(pq)}T_{(pq)}$ and $\hat L=\sum k_{[mn]}T_{[mn]}$, the averaged energy is
\begin{equation}
\bar E(R,k)=\operatorname{tr}\bigl[\rho\,e^{-\hat L}e^{-\hat K}\hat H(R)\,e^{\hat K}e^{\hat L}\bigr].
\label{eq:eav}
\end{equation}
The SA-MCSCF solution $k(R)$ satisfies $\partial\bar E/\partial k_a=0$, with $k(R_0)=0$. Rotations within an orbital class map the reference space onto itself, and rotations between states of equal weight leave $\rho$ unchanged; both kinds are set to zero.

\textbf{P3.} The orbital--configuration Hessian $A_{ab}=\partial^2\bar E/\partial k_a\partial k_b$ at $R_0$ is nonsingular.

\textbf{P4.} The MRCI space, with projector $P$, is spanned by a fixed list of uncontracted configuration state functions built from the SA-MCSCF orbitals. It is invariant under rotations within each orbital class. A space defined by limits on the numbers of inactive holes and virtual electrons has this property, because such rotations conserve both numbers.

\textbf{P5.} The normalised MRCI states $|I\rangle$ and $|J\rangle$ belong to nondegenerate eigenvalues, with $\Delta=E_J-E_I\ne0$.

\subsection*{Statement}

Let
\begin{equation}
t_{pq}=\langle I|E_{pq}|J\rangle,\qquad
D_0=\tfrac12\bigl(|I\rangle\langle J|+|J\rangle\langle I|\bigr),\qquad
b^x_a=\operatorname{tr}\bigl(\rho[\hat H^x,T_a]\bigr),
\label{eq:tb}
\end{equation}
and let the vector $Y$ have the components
\begin{equation}
Y_{(pq)}=2\bigl(F^{D_0}_{pq}-F^{D_0}_{qp}\bigr)+\Delta\,(t_{pq}-t_{qp}),\qquad Y_{[mn]}=0.
\label{eq:Y}
\end{equation}
The first term of $Y_{(pq)}$ is the derivative of the interstate Hamiltonian matrix element with respect to $k_{(pq)}$ at fixed MRCI coefficients. The second comes from the rotation of the configuration state functions themselves.

\textbf{Theorem.} Under P1--P5, let $z$ solve the coordinate-independent equation
\begin{equation}
Az=Y.
\label{eq:z}
\end{equation}
Then, for every nuclear coordinate $x$,
\begin{equation}
d^x_{IJ}=\frac{\langle I|\hat H^x|J\rangle-z\cdot b^x}{\Delta}+\sum_{pq}t_{pq}\,\omega^x_{pq}.
\label{eq:main}
\end{equation}
Equivalently, with $\hat Z=\sum_a z_aT_a$ and the effective density operator $D=D_0-[\hat Z,\rho]$,
\begin{equation}
\begin{aligned}
d^x_{IJ}={}&\frac1\Delta\Bigl[\sum_{pq}\gamma^D_{pq}h^x_{pq}
+\tfrac12\sum_{pqrs}\Gamma^D_{pqrs}(pq|rs)^x-\sum_{pq}F^D_{pq}S^x_{pq}\Bigr]\\
&+\sum_{pq}t_{pq}\,\omega^x_{pq}.
\end{aligned}
\label{eq:eff}
\end{equation}
In \eqref{eq:eff} the coordinate enters through derivative integrals at frozen orbital coefficients, and all their multipliers are common to the $3N$ components.

\subsection*{Proof}

\textbf{Step 1. Derivative of the orbitals.} By P1, P3 and the implicit-function theorem, $k(R)$ is smooth near $R_0$. The symmetric matrix $X=S^{-1/2}$ satisfies $XSX=1$ and equals the unit matrix at $R_0$, so $2X^x+S^x=0$. The orbital coefficients in \eqref{eq:orb} therefore have the derivative $C_0U^x$, where
\begin{equation}
U^x=-\tfrac12S^x+K^x,\qquad U^x+(U^x)^T+S^x=0.
\label{eq:U}
\end{equation}
The second relation follows from the antisymmetry of $K^x$. Orthonormality thus fixes the symmetric part of $U^x$ and leaves the antisymmetric part to the SA-MCSCF conditions. Adding the motion of the basis functions and using \eqref{eq:sigma} gives
\begin{equation}
\langle\varphi_p|\varphi_q^{\,x}\rangle=\sigma^x_{pq}+U^x_{pq}=\omega^x_{pq}+K^x_{pq}.
\label{eq:tau}
\end{equation}

\textbf{Step 2. Derivatives of the Hamiltonian.} Along the path $\varphi(s)=\varphi(0)e^{sK}$, each orbital changes at the rate $\sum_p\varphi_p(s)K_{pq}$. By the product rule, a determinant then changes as if acted on by $\sum_{pq}K_{pq}E_{pq}=\hat K$. Integration from $s=0$ to $1$ shows that rotating the orbitals by $e^K$ is equivalent to applying $e^{\hat K}$ to the ket. The Hamiltonian in the rotated orbitals is consequently $e^{-\hat K}\hat He^{\hat K}$, as used in \eqref{eq:eav}, and its derivative with respect to an orbital parameter at $k=0$ is $[\hat H,T_{(pq)}]$.

Next consider any small change $\varphi\to\varphi(1+V)$ in the functions over which the integrals are taken. To first order,
\begin{equation}
\delta h_{qr}=\sum_p\bigl(V_{pq}h_{pr}+V_{pr}h_{qp}\bigr),
\label{eq:dh}
\end{equation}
and each two-electron integral acquires four such terms, one per index. Contract these changes with $\gamma^D$ and $\tfrac12\Gamma^D$. By permutation symmetry the two one-electron terms are equal, and so are the four two-electron terms. Hence
\begin{equation}
\delta\operatorname{tr}(D\hat H)=2\sum_{pq}V_{pq}F^D_{pq}.
\label{eq:lemma}
\end{equation}
The choice $V_{pq}=-V_{qp}$ for a single pair gives
\begin{equation}
\operatorname{tr}\bigl(D[\hat H,T_{(pq)}]\bigr)=2\bigl(F^D_{pq}-F^D_{qp}\bigr).
\label{eq:rot}
\end{equation}
The barred integrals in \eqref{eq:ham} vary with $x$ both directly and through $S^{-1/2}$, which acts as $V=-\tfrac12S^x$ per unit displacement. Therefore
\begin{equation}
\operatorname{tr}(D\hat H^x)=\sum_{pq}\gamma^D_{pq}h^x_{pq}
+\tfrac12\sum_{pqrs}\Gamma^D_{pqrs}(pq|rs)^x-\sum_{pq}F^D_{pq}S^x_{pq}.
\label{eq:Hx}
\end{equation}

\textbf{Step 3. The coupling in terms of the response.} The function $\Psi_J$ depends on $x$ through its ket and through its orbitals. The derivative of an orbital has a part within the orbital space and a part orthogonal to it. A determinant containing the orthogonal part has zero overlap with every determinant of $\Psi_I$. The part within the orbital space acts as the operator $\sum_{pq}\langle\varphi_p|\varphi_q^{\,x}\rangle E_{pq}$. With \eqref{eq:tau},
\begin{equation}
d^x_{IJ}=\langle I|J^x\rangle+\sum_{pq}t_{pq}\,\omega^x_{pq}
+\sum_{(pq)}(t_{pq}-t_{qp})\,k^x_{(pq)}.
\label{eq:split}
\end{equation}

By P4, the ket lies in the fixed range of $P$ and obeys
\begin{equation}
P\,e^{-\hat K}\hat H(R)\,e^{\hat K}\,|J(R)\rangle=E_J(R)\,|J(R)\rangle .
\label{eq:ci}
\end{equation}
By P5 it can be chosen smooth in $R$. Differentiation at $R_0$ gives
\begin{equation}
P\Bigl(\hat H^x+\sum_{(pq)}k^x_{(pq)}[\hat H,T_{(pq)}]\Bigr)|J\rangle
+(P\hat HP-E_J)|J^x\rangle=E_J^x|J\rangle .
\label{eq:dci}
\end{equation}
Multiply from the left by $\langle I|$ and use $\langle I|J\rangle=0$ and $\langle I|P\hat HP=E_I\langle I|$:
\begin{equation}
\Delta\,\langle I|J^x\rangle=\langle I|\hat H^x|J\rangle
+\sum_{(pq)}k^x_{(pq)}\langle I|[\hat H,T_{(pq)}]|J\rangle .
\label{eq:cipart}
\end{equation}
The commutator of a symmetric and an antisymmetric operator is symmetric, so its matrix element equals its trace with $D_0$, which \eqref{eq:rot} evaluates. Insert \eqref{eq:cipart} into \eqref{eq:split}. The multiplier of $k^x_{(pq)}/\Delta$ is then $Y_{(pq)}$ of \eqref{eq:Y}. No configuration parameter appears, because \eqref{eq:ci} does not contain $\hat L$. Thus
\begin{equation}
d^x_{IJ}=\frac{\langle I|\hat H^x|J\rangle+Y\cdot k^x}{\Delta}+\sum_{pq}t_{pq}\,\omega^x_{pq}.
\label{eq:forward}
\end{equation}

\textbf{Step 4. The response equations.} Expanding the exponentials in \eqref{eq:eav} through second order gives
\begin{equation}
\begin{aligned}
\bar E=\operatorname{tr}\Bigl[\rho\Bigl(&\hat H(R)+[\hat H(R),\hat K+\hat L]
+\tfrac12\bigl[[\hat H(R),\hat K],\hat K\bigr]\\
&+\bigl[[\hat H(R),\hat K],\hat L\bigr]
+\tfrac12\bigl[[\hat H(R),\hat L],\hat L\bigr]\Bigr)\Bigr]+O(k^3).
\end{aligned}
\label{eq:bch}
\end{equation}
The gradient at $k=0$ is $\operatorname{tr}(\rho[\hat H(R),T_a])$. Its derivative with respect to $x$ is $b^x_a$ of \eqref{eq:tb}, since $\rho$ and $T_a$ are fixed operators. With $M_{ab}=\operatorname{tr}(\rho[[\hat H,T_a],T_b])$, the quadratic terms give
\begin{equation}
A_{ab}=A_{ba}=
\begin{cases}
\tfrac12(M_{ab}+M_{ba}), & a,b\text{ of the same kind},\\
M_{ab}, & a\text{ orbital},\ b\text{ configuration}.
\end{cases}
\label{eq:A}
\end{equation}
The stationarity conditions of P2 hold at every geometry near $R_0$, so their total derivative with respect to $x$ vanishes. The chain rule yields the coupled-perturbed equations
\begin{equation}
Ak^x=-b^x.
\label{eq:cp}
\end{equation}

\textbf{Step 5. Elimination.} By P3, equation \eqref{eq:z} has a unique solution. The symmetry of $A$ and \eqref{eq:cp} give
\begin{equation}
Y\cdot k^x=(Az)\cdot k^x=z\cdot(Ak^x)=-z\cdot b^x .
\label{eq:swap}
\end{equation}
Substitution into \eqref{eq:forward} proves \eqref{eq:main}. Although $Y$ has no configuration components, $z$ acquires them through the mixed block of $A$.

\textbf{Step 6. The effective density.} Cyclic invariance of the trace gives
\begin{equation}
z\cdot b^x=\operatorname{tr}\bigl(\rho[\hat H^x,\hat Z]\bigr)
=\operatorname{tr}\bigl([\hat Z,\rho]\,\hat H^x\bigr).
\label{eq:zb}
\end{equation}
The operator $[\hat Z,\rho]$ is symmetric, and $\langle I|\hat H^x|J\rangle=\operatorname{tr}(D_0\hat H^x)$. The numerator in \eqref{eq:main} is therefore $\operatorname{tr}(D\hat H^x)$, and \eqref{eq:Hx} turns it into the bracket of \eqref{eq:eff}. This completes the proof.

\subsection*{Consequences}

\textbf{Number of solves.} Exchanging $I$ and $J$ leaves $D_0$ unchanged, transposes $t$ and reverses the sign of $\Delta$. Both $Y$ and $z$ are then unchanged, and \eqref{eq:main} gives $d^x_{JI}=-d^x_{IJ}$. All couplings among $n_s$ states thus require $n_s(n_s-1)/2$ solves with the same matrix $A$, whatever the number of nuclei. Equation \eqref{eq:eff} needs neither $k^x$ nor the vectors $b^x$.

\textbf{Rotations that do not contribute.} Define the residuals $|r_I\rangle=(\hat H-E_I)|I\rangle$ and $|r_J\rangle=(\hat H-E_J)|J\rangle$, which are orthogonal to the MRCI space by \eqref{eq:ci}. For an orbital generator, \eqref{eq:Y} reads $Y_a=\langle I|[\hat H,T_a]|J\rangle+\Delta\langle I|T_a|J\rangle$. Grouping $E_I$ with the first term of the commutator and $E_J$ with the second, and using the antisymmetry of $T_a$, gives
\begin{equation}
Y_a=\langle r_I|T_a|J\rangle+\langle r_J|T_a|I\rangle .
\label{eq:res}
\end{equation}
If $T_a$ maps the MRCI space into itself, both terms vanish. Steps 1 and 3 hold for any smooth antisymmetric $K(R)$ that vanishes at $R_0$, so the coupling does not depend on the choice made in P2 for rotations within a class. In full configuration interaction the residuals vanish, and $Y=z=0$. If $P$ is taken to be the projector on the reference space, the theorem gives the coupling between SA-MCSCF states.

\textbf{Frozen or discarded orbitals.} Freezing some inactive orbitals or discarding some virtual ones can break the invariance in P4. Append to \eqref{eq:orb} a further rotation within these two classes, with parameters $\mu$ that vanish at $R_0$. Let these be fixed by equally many smooth conditions $Q(R,k,\mu)=0$, with $B=\partial Q/\partial k$ and a nonsingular $W=\partial Q/\partial\mu$. The new generators annihilate every reference function, since they move an electron into a full orbital or out of an empty one. Hence $\bar E$ does not depend on $\mu$ and \eqref{eq:cp} stands, supplemented by $Bk^x+W\mu^x=-Q^x$, where $Q^x$ is taken at fixed $k$ and $\mu$.

Equation \eqref{eq:forward} gains the term $Y'\cdot\mu^x/\Delta$, with $Y'$ given by \eqref{eq:Y} for the new pairs. Solve in turn
\begin{equation}
W^Tz'=Y',\qquad Az=Y-B^Tz'.
\label{eq:two}
\end{equation}
Then $Y'\cdot\mu^x=-z'\cdot Q^x-(B^Tz')\cdot k^x$, and the argument of Step 5 gives
\begin{equation}
Y\cdot k^x+Y'\cdot\mu^x=-z\cdot b^x-z'\cdot Q^x .
\label{eq:frozen}
\end{equation}
Both equations in \eqref{eq:two} are again independent of the coordinate.

\subsection*{Numerical illustration: a model of the $\tilde X$ and $\tilde A$ states of NH$_3$}

Take two electrons in a singlet state and three basis functions. These stand for the nitrogen lone pair (1), an antibonding N--H orbital (2) and a correlating orbital (3). Two dimensionless displacements from $R_0$, $\xi$ and $\eta$, stand for an N--H stretch and the umbrella motion. The two lowest singlet states are labelled $I=\tilde X$ and $J=\tilde A$. All parameters below are assumed, and the results are those of the model, not of the molecule.

At $R_0$ the basis is orthonormal and $C_0=1$. The two-electron integrals have the assumed form $(pq|rs)=g\,u_{pq}u_{rs}$, with $g=10$ eV and
\begin{equation}
u=\begin{pmatrix}
1 & 0.2 & 0.4\\
0.2 & 0.6 & 0.2\\
0.4 & 0.2 & 0.8
\end{pmatrix},\qquad
h=\begin{pmatrix}
-20 & -1 & h_{13}\\
-1 & -10 & h_{23}\\
h_{13} & h_{23} & -6
\end{pmatrix}\ \text{eV}.
\label{eq:model}
\end{equation}
The symmetric matrices $h$ and $u$ are linear in the displacements, and the basis moves as $\chi(\xi,\eta)=\chi(0,0)(1+\xi\sigma^\xi+\eta\sigma^\eta)$. The assumed nonzero derivatives for the stretch are $h^\xi_{22}=-2$ eV, $h^\xi_{23}=h^\xi_{32}=1$ eV, $u^\xi_{22}=-0.1$ and $\sigma^\xi_{32}=0.1$. For the umbrella motion they are $h^\eta_{12}=h^\eta_{21}=1$ eV, $h^\eta_{13}=h^\eta_{31}=1$ eV and $\sigma^\eta_{21}=0.1$.

Orbitals 1 and 2 are active and orbital 3 is virtual. The reference space is spanned by the singlet functions $1^2$, $1^12^1$ and $2^2$, whose spatial factors are the normalised symmetrised orbital products. Its three eigenstates, in order of rising energy, have the weights $\tfrac12$, $\tfrac12$ and $0$. Their signs make the coefficients of $1^2$, $1^12^1$ and $2^2$, respectively, positive.

Since orbital 3 is empty in the reference space, $\rho$ does not depend on $h_{13}$ or $h_{23}$, and $F^\rho_{q3}=0$. By \eqref{eq:rot}, the basis functions are the SA-MCSCF orbitals at $R_0$ if $F^\rho_{31}=F^\rho_{32}=0$. These two linear equations fix $h_{13}=-3.62$ eV and $h_{23}=-2.76$ eV. In the parameter order $(31)$, $(32)$, $[31]$, $[32]$, equation \eqref{eq:A} gives
\begin{equation}
A=\begin{pmatrix}
43.15 & 0.11 & 1.35 & -2.00\\
0.11 & 6.90 & 1.85 & 0.09\\
1.35 & 1.85 & 13.93 & 0\\
-2.00 & 0.09 & 0 & 6.95
\end{pmatrix}\ \text{eV}.
\label{eq:Anum}
\end{equation}
Its smallest eigenvalue is $6.43$ eV, so P3 holds.

For two electrons, including double excitations would give full configuration interaction and $Y=0$. The MRCI space is therefore taken to consist of the reference functions and the single excitations $1^13^1$ and $2^13^1$, with $3^2$ left out. Diagonalisation gives $\Delta=7.07$ eV. The signs are chosen so that $1^2$ has the coefficient $0.975$ in $\tilde X$ and $1^12^1$ has the coefficient $0.976$ in $\tilde A$. Equations \eqref{eq:tb}, \eqref{eq:Y} and \eqref{eq:z} then give the following vectors.

\begin{center}
\begin{tabular}{lrrrr}
\hline
 & $(31)$ & $(32)$ & $[31]$ & $[32]$\\
\hline
First term of $Y$ (eV) & $0.0862$ & $0.1529$ & $0$ & $0$\\
Second term of $Y$ (eV) & $-0.1960$ & $-0.1976$ & $0$ & $0$\\
$Y$ (eV) & $-0.1098$ & $-0.0447$ & $0$ & $0$\\
$z$ & $-0.00259$ & $-0.00673$ & $0.00115$ & $-0.00066$\\
$b^\xi$ (eV) & $-0.832$ & $1.067$ & $0.118$ & $-0.145$\\
$b^\eta$ (eV) & $2.724$ & $-0.415$ & $-0.802$ & $2.743$\\
\hline
\end{tabular}
\end{center}

For the rotation between the two active orbitals, the two terms of \eqref{eq:Y} are $10.32$ eV and $-10.32$ eV. They cancel, as \eqref{eq:res} requires. The single vector $z$ gives both components of the coupling through \eqref{eq:main}.

\begin{center}
\begin{tabular}{lrr}
\hline
 & $x=\xi$ & $x=\eta$\\
\hline
$\langle I|\hat H^x|J\rangle/\Delta$ & $0.088690$ & $0.285458$\\
$-z\cdot b^x/\Delta$ & $0.000678$ & $0.000992$\\
$\sum_{pq}t_{pq}\omega^x_{pq}$ & $-0.001398$ & $-0.073016$\\
\hline
$d^x_{IJ}$ & $0.087970$ & $0.213434$\\
\hline
\end{tabular}
\end{center}

Solving \eqref{eq:cp} separately for each coordinate gives $Y\cdot k^\xi/\Delta=0.000678$ and $Y\cdot k^\eta/\Delta=0.000992$, equal to the entries of the second row.

The definition \eqref{eq:def} can also be evaluated by finite differences. At $\xi=\eta=\pm\delta$, with $\delta=0.0001$, form the orbitals \eqref{eq:orb} from the parameters $\pm\delta(k^\xi+k^\eta)$ and diagonalise the Hamiltonian again in the reference and MRCI spaces. The largest remaining component of the SA-MCSCF orbital gradient is $3.4 \times 10^{-9}$ eV, against $\delta\,|b^\xi_{(31)}+b^\eta_{(31)}|=1.9 \times 10^{-4}$ eV for a first-order term that the response cancels. The overlaps of the displaced MRCI wave functions with $\Psi_I$ at $R_0$ give
\begin{equation}
\frac{\langle\Psi_I(0,0)|\Psi_J(\delta,\delta)\rangle-\langle\Psi_I(0,0)|\Psi_J(-\delta,-\delta)\rangle}{2\delta}
=0.301404,
\label{eq:fd}
\end{equation}
in agreement with the Z-vector result $d^\xi_{IJ}+d^\eta_{IJ}=0.301404$.